# Can a local pseudopotential for carbon be as transferable as a nonlocal one?: verification in Python

```python
"""
Result under test: for a LOCAL potential the lowest s and p levels obey
    E_p - E_s >= <1/r^2>_p        (atomic units),
so a local pseudopotential of carbon without a core state, equal to V beyond r_c,
cannot give the 2s level,
the 2p level and the 2p norm inside r_c together when
    B = integral_{r>r_c} u_p^2/r^2 dr + q/r_c^2  >  e_2p - e_2s.
Symbols: u = normalized radial function (r times R), q = its norm inside r_c,
V = screened LDA potential of the atom, r_c = pseudization radius,
w_env = constant added to the potential outside r_c (a changed environment).
Method: radial finite elements with Gauss-Lobatto nodes; r_c is an element edge.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf.dft import libxc

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
Z = 6
rc_angstrom = 0.75
rc = rc_angstrom / BOHR

# ---------- radial mesh ----------
npt = 14
coef = np.zeros(npt)
coef[-1] = 1.0
x = np.concatenate(([-1.0], np.sort(leg.legroots(leg.legder(coef)).real), [1.0]))
px = leg.legval(x, coef)
wx = 2.0 / (npt * (npt - 1) * px**2)
dmat = np.zeros((npt, npt))
for i in range(npt):
    for j in range(npt):
        if i != j:
            dmat[i, j] = px[i] / px[j] / (x[i] - x[j])
dmat[0, 0] = -npt * (npt - 1) / 4
dmat[-1, -1] = npt * (npt - 1) / 4

edges = rc * np.array([0, .1, .3, .6, 1, 1.5, 2.2, 3.3, 5, 8, 12, 17])
n_inner = 4
size = (len(edges) - 1) * (npt - 1) + 1
nodes, w_in, w_out = np.zeros(size), np.zeros(size), np.zeros(size)
stiff = np.zeros((size, size))
for e in range(len(edges) - 1):
    h = edges[e + 1] - edges[e]
    block = slice(e * (npt - 1), e * (npt - 1) + npt)
    nodes[block] = edges[e] + h * (x + 1) / 2
    (w_in if e < n_inner else w_out)[block] += wx * h / 2
    stiff[block, block] += dmat.T @ np.diag(wx) @ dmat * 2 / h
r_max = nodes[-1]
r, w_in, w_out = nodes[1:-1], w_in[1:-1], w_out[1:-1]
stiff = stiff[1:-1, 1:-1]
w = w_in + w_out
sw = np.sqrt(w)
kinetic = 0.5 * stiff / np.outer(sw, sw)
i_rc = n_inner * (npt - 1) - 1
inside = np.arange(len(r)) <= i_rc


def hamiltonian(pot, l):
    return kinetic + np.diag(pot + l * (l + 1) / (2 * r**2))


def states(pot, l, count=1):
    e, c = eigh(hamiltonian(pot, l), subset_by_index=[0, count - 1])
    u = (c / sw[:, None]).T
    return e, u * np.sign(u[:, i_rc])[:, None]


def tail_data(u):
    """norm inside r_c, outer part of <1/r^2>, lower bound B, full <1/r^2>"""
    q = np.sum(w_in * u**2)
    outer = np.sum(w_out * u**2 / r**2)
    return q, outer, outer + q / rc**2, np.sum(w * u**2 / r**2)


def norm_limit(gap, q, outer):
    tau = outer / (1 - q)
    return (gap - tau) / (1 / rc**2 - tau)


# solver against hydrogenic levels
assert abs(states(-Z / r, 0)[0][0] + Z**2 / 2) < 1e-5
assert abs(states(-Z / r, 1)[0][0] + Z**2 / 8) < 1e-5

# ---------- self-consistent carbon atom ----------
V = -(1 + 5 * np.exp(-1.5 * r)) / r
for cycle in range(400):
    es, us = states(V, 0, 2)
    ep, up = states(V, 1, 1)
    rho = 2 * us[0]**2 + 2 * us[1]**2 + 2 * up[0]**2
    v_hartree = np.linalg.solve(stiff, w * rho / r) / r + Z / r_max
    density = np.maximum(rho / (4 * np.pi * r**2), 1e-30)
    v_xc = np.ravel(libxc.eval_xc("lda,vwn", density, spin=0, deriv=1)[1][0])
    V_new = -Z / r + v_hartree + v_xc
    change = np.sqrt(np.sum(w * rho * (V_new - V)**2))
    if change < 1e-9:
        break
    V = V + 0.35 * (V_new - V)
assert change < 1e-8
direct = np.sum(w_in * rho) / rc + np.sum(w_out * rho / r)
assert abs(direct - v_hartree[i_rc]) < 1e-5      # Poisson solution by quadrature

e1s, e2s, e2p = es[0], es[1], ep[0]
u2s, u2p = us[1], up[0]
gap = e2p - e2s
q_s = np.sum(w_in * u2s**2)
q_p, outer_p, B, centrifugal = tail_data(u2p)
q_max = norm_limit(gap, q_p, outer_p)
assert e2p - e1s > centrifugal                 # all-electron atom obeys via 1s
assert centrifugal > B > gap                   # coreless local potential excluded

# critical radius from separately interpolated integrals
r0 = np.concatenate(([0.0], r))
dens_spline = CubicSpline(r0, np.concatenate(([0.0], u2p**2)))
inv_spline = CubicSpline(r0, np.concatenate(([0.0], u2p**2 / r**2)))


def B_at(radius):
    return (inv_spline.integrate(radius, r[-1])
            + dens_spline.integrate(0, radius) / radius**2)


assert abs(B_at(rc) - B) < 1e-4
r_crit = brentq(lambda a: B_at(a) - gap, 0.8, 4.0)
step = 0.01
slope_B = (B_at(rc + step) - B_at(rc - step)) / (2 * step)
assert abs(slope_B + 2 * q_p / rc**3) < 1e-3


# ---------- norm-conserving potentials, one for each channel ----------
def pseudize(u, energy, l):
    first = (n_inner - 1) * (npt - 1) - 1
    width = edges[n_inner] - edges[n_inner - 1]
    logder = dmat[-1] @ u[first:first + npt] * 2 / width / u[i_rc]
    curvature = 2 * (V[i_rc] - energy) + l * (l + 1) / rc**2
    f1 = logder - (l + 1) / rc
    f2 = curvature - logder**2 + (l + 1) / rc**2
    a0 = np.log(u[i_rc] / rc**(l + 1))
    a1 = rc * f1 / 2
    a2 = (rc**2 * f2 - 2 * a1) / 8
    t = (r[inside] / rc)**2
    target = np.sum(w_in * u**2)

    def norm_error(c):
        p = a0 + a1 * (t - 1) + a2 * (t - 1)**2 + c * (1 - t)**3
        return np.sum(w_in[inside] * r[inside]**(2*l + 2) * np.exp(2*p)) - target

    c = brentq(norm_error, -15, 15, xtol=1e-13)
    d1 = a1 + 2 * a2 * (t - 1) - 3 * c * (1 - t)**2
    d2 = 2 * a2 + 6 * c * (1 - t)
    pot = V.copy()
    pot[inside] = energy + ((2*l + 3) * d1 + 2 * t * (d2 + d1**2)) / rc**2
    return pot


V_s = pseudize(u2s, e2s, 0)
V_p = pseudize(u2p, e2p, 1)
(es_ps,), (us_ps,) = states(V_s, 0)
(ep_ps,), (up_ps,) = states(V_p, 1)
assert abs(es_ps - e2s) < 1e-4 and abs(ep_ps - e2p) < 1e-4
assert abs(np.sum(w_in * us_ps**2) - q_s) < 1e-3
assert abs(np.sum(w_in * up_ps**2) - q_p) < 1e-3
extra_repulsion = np.sum(w * up_ps**2 * (V_s - V_p))
least_repulsion = tail_data(up_ps)[3] - gap
assert extra_repulsion >= least_repulsion > 0

# ---------- a family of local potentials ----------
best = None
for mix in np.linspace(0, 1, 41):
    trial = mix * V_s + (1 - mix) * V_p
    (a,), _ = states(trial, 0)
    (b,), (ub,) = states(trial, 1)
    q, outer, bound, cent = tail_data(ub)
    assert b - a >= cent >= bound
    assert q <= norm_limit(b - a, q, outer)
    worst = max(abs(a - e2s), abs(b - e2p))
    if best is None or worst < best[0]:
        best = (worst, mix, trial)
mix_best, V_mix = best[1], best[2]

# ---------- changed environment ----------
w_env_eV = -2.0
env = w_out / w                                # 1 outside, 0 inside, shared at r_c


def level(pot, l, index, shift):
    return states(pot + shift * env, l, index + 1)[0][index]


small = 1e-3
response = (level(V, 1, 0, small) - level(V, 1, 0, -small)) / (2 * small)
assert abs(response - (1 - q_p)) < 1e-4
w_env = w_env_eV / HARTREE
ref_s, ref_p = level(V, 0, 1, w_env), level(V, 1, 0, w_env)
choices = [("semilocal pair", V_s, V_p), ("local, s potential", V_s, V_s),
           ("local, p potential", V_p, V_p), ("local, best mixture", V_mix, V_mix)]
table = []
for name, pot_s, pot_p in choices:
    free = (level(pot_s, 0, 0, 0) - e2s, level(pot_p, 1, 0, 0) - e2p)
    moved = (level(pot_s, 0, 0, w_env) - ref_s, level(pot_p, 1, 0, w_env) - ref_p)
    q_here = tail_data(states(pot_p, 1)[1][0])[0]
    table.append((name, np.array(free) * HARTREE, np.array(moved) * HARTREE, q_here))
worst_moved = [np.max(np.abs(row[2])) for row in table]
assert worst_moved[0] < 0.2 * min(worst_moved[1:])
assert table[1][1][1] > 0                      # s potential leaves 2p too high
assert table[2][1][0] < -(B - gap) * HARTREE   # p potential makes 2s too deep

# ---------- thought experiment: a p core of 1s size ----------
g = r * us[0] * sw
g /= np.linalg.norm(g)
proj = np.eye(len(r)) - np.outer(g, g)
e_ex, c_ex = eigh(proj @ hamiltonian(V, 1) @ proj + 1e3 * np.outer(g, g),
                  subset_by_index=[0, 0])
q_ex, _, B_ex, _ = tail_data(c_ex[:, 0] / sw)
gap_ex = e_ex[0] - e2s
assert q_ex < q_p and B_ex < gap_ex            # the conflict has gone

# ---------- output ----------
print("Carbon atom, LDA (Dirac exchange, VWN correlation), spherical")
print(f"pseudization radius r_c            {rc_angstrom:9.3f} angstrom")
print(f"1s level                           {e1s*HARTREE:9.3f} eV")
print(f"2s level                           {e2s*HARTREE:9.3f} eV")
print(f"2p level                           {e2p*HARTREE:9.3f} eV")
print(f"gap 2p - 2s                        {gap*HARTREE:9.3f} eV")
print(f"gap 2p - 1s                        {(e2p-e1s)*HARTREE:9.3f} eV")
print(f"<1/r^2> of true 2p, as energy      {centrifugal*HARTREE:9.3f} eV")
print(f"  part from outside r_c            {outer_p*HARTREE:9.3f} eV")
print(f"  1/r_c^2, as energy               {HARTREE/rc**2:9.3f} eV")
print(f"lower bound B                      {B*HARTREE:9.3f} eV")
print(f"B minus gap                        {(B-gap)*HARTREE:9.3f} eV")
print(f"critical radius                    {r_crit*BOHR:9.3f} angstrom")
print(f"2s norm inside r_c                 {q_s:9.4f} (no unit)")
print(f"2p norm inside r_c                 {q_p:9.4f} (no unit)")
print(f"tail mean tau, as energy           {outer_p/(1-q_p)*HARTREE:9.3f} eV")
print(f"limit on 2p norm, coreless local   {q_max:9.4f} (no unit)")
print(f"2p response dE/dw, all-electron    {response:9.4f} (no unit)")
print(f"<1/r^2> of pseudo 2p, as energy    {tail_data(up_ps)[3]*HARTREE:9.3f} eV")
print(f"least <V_s - V_p> in pseudo 2p     {least_repulsion*HARTREE:9.3f} eV")
print(f"actual <V_s - V_p> in pseudo 2p    {extra_repulsion*HARTREE:9.3f} eV")
print(f"V_s at innermost node              {V_s[0]*HARTREE:9.2f} eV")
print(f"V_p at innermost node              {V_p[0]*HARTREE:9.2f} eV")
print(f"share of V_s in best mixture       {mix_best:9.3f} (no unit)")
print(f"environment shift outside r_c      {w_env_eV:9.3f} eV")
print(f"all-electron 2s, 2p when shifted   {ref_s*HARTREE:9.3f} {ref_p*HARTREE:9.3f} eV")
print("Level errors in eV: free atom s, p; shifted s, p; then p norm inside r_c")
for name, free, moved, q_here in table:
    print(f"{name:20s} {free[0]:8.3f} {free[1]:8.3f} {moved[0]:8.3f} {moved[1]:8.3f}"
          f" {q_here:8.4f}")
print("Thought experiment: p core function of 1s size excluded (last digits depend on the box)")
print(f"lowest p level                     {e_ex[0]*HARTREE:9.3f} eV")
print(f"p norm inside r_c                  {q_ex:9.4f} (no unit)")
print(f"bound B                            {B_ex*HARTREE:9.3f} eV")
print(f"gap to 2s                          {gap_ex*HARTREE:9.3f} eV")
print("tests ok")
```

It prints:

```
Carbon atom, LDA (Dirac exchange, VWN correlation), spherical
pseudization radius r_c                0.750 angstrom
1s level                            -270.691 eV
2s level                             -13.629 eV
2p level                              -5.420 eV
gap 2p - 2s                            8.209 eV
gap 2p - 1s                          265.271 eV
<1/r^2> of true 2p, as energy         24.202 eV
  part from outside r_c                3.661 eV
  1/r_c^2, as energy                  13.547 eV
lower bound B                          9.377 eV
B minus gap                            1.168 eV
critical radius                        0.833 angstrom
2s norm inside r_c                    0.4718 (no unit)
2p norm inside r_c                    0.4219 (no unit)
tail mean tau, as energy               6.334 eV
limit on 2p norm, coreless local      0.2600 (no unit)
2p response dE/dw, all-electron       0.5781 (no unit)
<1/r^2> of pseudo 2p, as energy       21.518 eV
least <V_s - V_p> in pseudo 2p        13.309 eV
actual <V_s - V_p> in pseudo 2p       15.191 eV
V_s at innermost node                   6.48 eV
V_p at innermost node                -231.39 eV
share of V_s in best mixture           0.800 (no unit)
environment shift outside r_c         -2.000 eV
all-electron 2s, 2p when shifted     -14.709    -6.617 eV
Level errors in eV: free atom s, p; shifted s, p; then p norm inside r_c
semilocal pair         -0.000   -0.000   -0.000    0.000   0.4219
local, s potential     -0.000    4.229   -0.000    3.580   0.0827
local, p potential    -56.514   -0.000  -55.495    0.000   0.4219
local, best mixture    -3.788    4.044   -3.544    3.427   0.1004
Thought experiment: p core function of 1s size excluded (last digits depend on the box)
lowest p level                        -0.081 eV
p norm inside r_c                     0.0060 (no unit)
bound B                                1.552 eV
gap to 2s                             13.548 eV
tests ok
```
